# Contact perturbation of hydrogen 1s and the quadratic hyperfine Stark shift: a program that tests the result

```python
"""Hydrogen 1s with a contact perturbation and a static electric field.

Result under test (atomic units, fixed nucleus, H0 = p^2/2 - 1/r):
  the first-order function of delta(r) is g(r) psi0 / pi, with
      g = r + ln(2r) - 1/(2r) + gamma - 5/2,
  and in a field F the density at the nucleus changes by the factor
      1 - (31/2) F^2 + ...
  The spin-dipole average is <P2/r^3> = (47/60) F^2 + ...
Symbols: psi0 = exp(-r)/sqrt(pi); gamma = Euler's constant;
  K = strength of the magnetic electron-proton interaction;
  a = contact hyperfine constant; D = axial dipole constant.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, eval_legendre, gammaln
from scipy.constants import physical_constants as pc, fine_structure as alpha

# ---- differential equations for r > 0, from the Hamiltonian itself ----
r = sp.symbols("r", positive=True)


def h0_minus_e0(u, l):
    """Radial part of (H0 + 1/2) acting on u(r) times a Legendre P_l."""
    kinetic = -sp.diff(r**2 * sp.diff(u, r), r) / (2 * r**2)
    return kinetic + sp.Integer(l * (l + 1)) / (2 * r**2) * u - u / r + u / 2


g_sym = r + sp.log(2 * r) - 1 / (2 * r) + sp.EulerGamma - sp.Rational(5, 2)
field_sym = -(r + r**2 / 2)
dipole_sym = -(1 / (3 * r) + sp.Rational(1, 9))
e = sp.exp(-r)
assert sp.simplify((h0_minus_e0(g_sym * e, 0) - e) / e) == 0
assert sp.simplify((h0_minus_e0(field_sym * e, 1) + r * e) / e) == 0
assert sp.simplify((h0_minus_e0(dipole_sym * e, 2) + e / r**3) / e) == 0


def g(x):
    return x + np.log(2 * x) - 1 / (2 * x) + np.euler_gamma - 2.5


def integral(func):
    """Integral from 0 to infinity, split where the integrand changes scale."""
    opts = dict(epsabs=1e-12, epsrel=1e-11, limit=200)
    return quad(func, 0, 2, **opts)[0] + quad(func, 2, np.inf, **opts)[0]


def mean(func):
    """Average over the 1s radial density."""
    return integral(lambda x: 4 * x**2 * np.exp(-2 * x) * func(x))


# ---- delta source, weak form with trial functions exp(-b r) ----
for b in (0.6, 1.4, 2.5):
    left = integral(lambda x: 4 * np.pi * x**2 * g(x) * np.exp(-x) / np.pi**1.5
                    * (0.5 - b**2 / 2 + (b - 1) / x) * np.exp(-b * x))
    overlap = integral(lambda x: 4 * np.pi * x**2
                       * np.exp(-(b + 1) * x) / np.sqrt(np.pi))
    right = overlap / np.pi - 1 / np.sqrt(np.pi)
    assert abs(left - right) < 1e-8

# ---- overlaps with 2s and 3s against the sum-over-states coefficient ----
excited = {
    2: lambda x: (1 - x / 2) * np.exp(-x / 2) / np.sqrt(8 * np.pi),
    3: lambda x: (1 - 2 * x / 3 + 2 * x**2 / 27) * np.exp(-x / 3)
    / np.sqrt(27 * np.pi),
}
overlaps = {}
for n, phi in excited.items():
    overlaps[n] = integral(lambda x: 4 * np.pi * x**2 * phi(x) * g(x)
                           * np.exp(-x) / np.pi**1.5)
    gap = 0.5 - 0.5 / n**2
    expected = -phi(0.0) / np.sqrt(np.pi) / gap
    assert abs(overlaps[n] - expected) < 1e-8
mean_g = mean(g)
assert abs(mean_g) < 1e-9

# ---- third-order pieces by quadrature of the first-order functions ----
field_norm = mean(lambda x: (x + x**2 / 2)**2) / 3
e2 = -mean(lambda x: x * (x + x**2 / 2)) / 3
r2g = mean(lambda x: x**2 * g(x))
r3g = mean(lambda x: x**3 * g(x))
cross = -2 / 3 * (r2g + r3g / 2)          # in units of 1/pi
contact_coeff = cross - field_norm        # relative change / F^2
dip_pp = 2 / 15 * mean(lambda x: (1 + x / 2)**2 / x)
dip_sd = 4 / 15 * mean(lambda x: (x**2 + x**3 / 2) * (1 / (3 * x) + 1 / 9))
dipole_coeff = dip_pp + dip_sd
assert abs(cross + 81 / 8) < 1e-8 and abs(field_norm - 43 / 8) < 1e-8
assert abs(contact_coeff + 31 / 2) < 1e-8
assert abs(dipole_coeff - 47 / 60) < 1e-8

# a function not orthogonal to psi0 needs the extra term -2 E2 <psi0|psi1>
const = np.euler_gamma + np.log(2) - 2.5


def g_raw(x):
    return x + np.log(x) - 1 / (2 * x)


cross_raw = -2 / 3 * mean(lambda x: (x**2 + x**3 / 2) * g_raw(x))
raw_coeff = cross_raw - field_norm
repaired = raw_coeff - 2 * e2 * mean(g_raw)
assert abs(raw_coeff - contact_coeff) > 1
assert abs(repaired - contact_coeff) < 1e-8

# ---- independent road: diagonalize H0 + F z in a Laguerre basis ----
N_RAD, L_MAX = 14, 5
x, w = np.polynomial.laguerre.laggauss(44)
rad = x / 2
labels = [(n, l) for l in range(L_MAX + 1) for n in range(N_RAD)]
ell = np.array([l for n, l in labels])
func, slope, at_zero = [], [], []
for n, l in labels:
    norm = np.exp(0.5 * (np.log(8) + gammaln(n + 1) - gammaln(n + 2 * l + 3)))
    lag = eval_genlaguerre(n, 2 * l + 2, x)
    dlag = -eval_genlaguerre(n - 1, 2 * l + 3, x) if n > 0 else 0 * x
    p = norm * x**l * lag
    dp = norm * (l * x**(l - 1.0) * lag + x**l * dlag)
    func.append(p)
    slope.append(2 * (dp - p / 2))
    at_zero.append(norm * (n + 1) * (n + 2) / 2 / np.sqrt(4 * np.pi)
                   if l == 0 else 0.0)
func, slope, at_zero = map(np.array, (func, slope, at_zero))


def radial(power, left=func):
    """Integral of left_i left_j r^power dr."""
    return (left * (w / 2 * rad**power)) @ left.T


c, wc = np.polynomial.legendre.leggauss(20)
leg = np.array([np.sqrt(l + 0.5) * eval_legendre(l, c)
                for l in range(L_MAX + 1)])


def angular(values):
    m = (leg * (wc * values)) @ leg.T
    m[np.abs(m) < 1e-12] = 0
    return m[np.ix_(ell, ell)]


same_l = ell[:, None] == ell[None, :]
assert np.allclose(radial(2.0) * same_l, np.eye(len(ell)), atol=1e-9)
h_atom = same_l * (0.5 * radial(2.0, slope)
                   + 0.5 * (ell * (ell + 1))[:, None] * radial(0.0)
                   - radial(1.0))
z_mat = angular(c) * radial(3.0)
p2_mat = angular((3 * c**2 - 1) / 2) * radial(-1.0)


def in_field(strength):
    """Energy, density at nucleus times pi, and <P2/r^3> of the 1s-like state."""
    h = h_atom + strength * z_mat
    vals, vecs = np.linalg.eigh((h + h.T) / 2)
    k = np.argmax(np.abs(vecs[0]))
    v = vecs[:, k]
    return np.array([vals[k], np.pi * (at_zero @ v)**2, v @ p2_mat @ v])


zero = in_field(0.0)
assert np.allclose(zero, [-0.5, 1.0, 0.0], atol=1e-9)


def quotient(strength):
    return (in_field(strength) - zero) / strength**2


step = 0.001
diag = (4 * quotient(step) - quotient(2 * step)) / 3
assert abs(diag[0] - e2) < 1e-4
assert abs(diag[1] - contact_coeff) < 1e-3
assert abs(diag[2] - dipole_coeff) < 1e-3

# ---- spin algebra: full dipole operator averaged over an axial density ----
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
S = [np.kron(s / 2, np.eye(2)) for s in pauli]
I = [np.kron(np.eye(2), s / 2) for s in pauli]
SI = sum(s @ i for s, i in zip(S, I))
averaged = np.zeros((4, 4), complex)
for ct, wt in zip(c, wc):
    for ph in 2 * np.pi * np.arange(8) / 8:
        st = np.sqrt(1 - ct**2)
        direction = (st * np.cos(ph), st * np.sin(ph), ct)
        Sn = sum(d * s for d, s in zip(direction, S))
        In = sum(d * i for d, i in zip(direction, I))
        averaged += wt / 8 * 1.5 * ct**2 * (3 * Sn @ In - SI)
p2_average = np.sum(wc * 1.5 * c**2 * (3 * c**2 - 1) / 2)
axial = 3 * S[2] @ I[2] - SI
assert np.allclose(averaged, p2_average * axial, atol=1e-12)
d_try = 0.01
levels = np.linalg.eigvalsh(SI + d_try * axial)
assert np.allclose(levels[1:] - levels[0],
                   [1 - d_try, 1 + d_try / 2, 1 + d_try / 2])

# ---- relative shifts of the components, measured from the singlet ----
# M refers to the electric-field axis and there is no magnetic field; even a
# very weak transverse one, with a Zeeman shift comparable to D, changes them
d_over_a = dipole_coeff * 3 / 8
coeff_m0 = contact_coeff - d_over_a
coeff_m1 = contact_coeff + d_over_a / 2
assert abs(coeff_m0 + 2527 / 160) < 1e-8
assert abs(coeff_m1 + 4913 / 320) < 1e-8
assert abs((coeff_m0 + 2 * coeff_m1) / 3 - contact_coeff) < 1e-10

# ---- worked example ----
field_si = 1.0e7
field_unit = pc["atomic unit of electric field"][0]
F = field_si / field_unit
ge = abs(pc["electron g factor"][0])
gp = pc["proton g factor"][0]
mp = pc["proton-electron mass ratio"][0]
K_au = alpha**2 * ge * gp / (4 * mp)
K_hz = K_au * pc["hartree-hertz relationship"][0]
a0_hz = 8 / 3 * K_hz

print("First-order contact function g(r), dimensionless")
print(f"constant gamma + ln 2 - 5/2 = {const:.6f}")
for point in (0.1, 0.5, 1.0, 3.0):
    print(f"g at r = {point:.1f} bohr: {g(point):.6f}")
for n in overlaps:
    print(f"overlap of psi_delta with {n}s: {overlaps[n]:.6f} a.u.")
print("Third-order pieces, atomic units")
print(f"<r^2 g> = {r2g:.6f}")
print(f"<r^3 g> = {r3g:.6f}")
print(f"E2 = {e2:.6f}")
print(f"norm <psiF|psiF> = {field_norm:.6f}")
print(f"cross term times pi = {cross:.6f}")
print(f"contact coefficient of F^2 = {contact_coeff:.6f}")
print(f"same, g with ln r and no constant (wrong) = {raw_coeff:.6f}")
print(f"dipole p-p part = {dip_pp:.6f}")
print(f"dipole s-d part = {dip_sd:.6f}")
print(f"<P2/r^3> coefficient of F^2 = {dipole_coeff:.6f}")
print("Diagonalization, extrapolated to F = 0, atomic units")
print(f"E2 = {diag[0]:.5f}")
print(f"contact coefficient = {diag[1]:.5f}")
print(f"dipole coefficient = {diag[2]:.5f}")
print("Relative density change divided by F^2 at finite F")
for strength in (0.001, 0.002, 0.005, 0.01):
    print(f"F = {strength:.3f} a.u.: {quotient(strength)[1]:.4f}")
print("Relative interval changes per F^2, atomic units")
print(f"M = 0: {coeff_m0:.6f}")
print(f"M = +1 or -1: {coeff_m1:.6f}")
print("Worked example: hydrogen, fixed nucleus, no magnetic field")
print(f"field = {field_si:.3e} V/m")
print(f"atomic unit of field = {field_unit:.6e} V/m")
print(f"F = {F:.6e} a.u.")
print(f"F^2 = {F**2:.6e} a.u.")
print(f"|g_e| = {ge:.6f}, g_p = {gp:.6f}, m_p/m_e = {mp:.4f}")
print(f"K = {K_au:.6e} a.u.")
print(f"K/h = {K_hz / 1e6:.4f} MHz")
print(f"zero-field splitting = {a0_hz / 1e6:.3f} MHz")
print(f"relative centroid change = {contact_coeff * F**2:.5e}")
print(f"centroid shift = {a0_hz * contact_coeff * F**2:.4f} Hz")
print(f"M = 0 shift = {a0_hz * coeff_m0 * F**2:.4f} Hz")
print(f"M = +1 or -1 shift = {a0_hz * coeff_m1 * F**2:.4f} Hz")
print(f"dipole constant D/h = {K_hz * dipole_coeff * F**2:.4f} Hz")
print("centroid shift coefficient = "
      f"{a0_hz * contact_coeff / field_unit**2:.5e} Hz/(V/m)^2")
print("all good")
```

Running it gives:

```
First-order contact function g(r), dimensionless
constant gamma + ln 2 - 5/2 = -1.229637
g at r = 0.1 bohr: -8.432222
g at r = 0.5 bohr: -2.422784
g at r = 1.0 bohr: -0.729637
g at r = 3.0 bohr: 2.702308
overlap of psi_delta with 2s: -0.300105 a.u.
overlap of psi_delta with 3s: -0.137832 a.u.
Third-order pieces, atomic units
<r^2 g> = 5.500000
<r^3 g> = 19.375000
E2 = -2.250000
norm <psiF|psiF> = 5.375000
cross term times pi = -10.125000
contact coefficient of F^2 = -15.500000
same, g with ln r and no constant (wrong) = -21.033367
dipole p-p part = 0.316667
dipole s-d part = 0.466667
<P2/r^3> coefficient of F^2 = 0.783333
Diagonalization, extrapolated to F = 0, atomic units
E2 = -2.25000
contact coefficient = -15.50000
dipole coefficient = 0.78333
Relative density change divided by F^2 at finite F
F = 0.001 a.u.: -15.5008
F = 0.002 a.u.: -15.5031
F = 0.005 a.u.: -15.5193
F = 0.010 a.u.: -15.5779
Relative interval changes per F^2, atomic units
M = 0: -15.793750
M = +1 or -1: -15.353125
Worked example: hydrogen, fixed nucleus, no magnetic field
field = 1.000e+07 V/m
atomic unit of field = 5.142207e+11 V/m
F = 1.944690e-05 a.u.
F^2 = 3.781821e-10 a.u.
|g_e| = 2.002319, g_p = 5.585695, m_p/m_e = 1836.1527
K = 8.109095e-08 a.u.
K/h = 533.5528 MHz
zero-field splitting = 1422.808 MHz
relative centroid change = -5.86182e-09
centroid shift = -8.3402 Hz
M = 0 shift = -8.4983 Hz
M = +1 or -1 shift = -8.2612 Hz
dipole constant D/h = 0.1581 Hz
centroid shift coefficient = -8.34024e-14 Hz/(V/m)^2
all good
```
